# Sheet current and transverse spin density in an ideal topological-insulator cone: a numerical check

```python
# RESULT UNDER TEST: on an ideal topological-insulator surface
#   H = hbar v (kx sigma_y - ky sigma_x) + V(r) + Delta m.sigma
# the sheet current J and the spin density S = (hbar/2)<sigma>/area obey
#   J = -(2 e v / hbar) S x z,   S_inplane = -(hbar / (2 e v)) z x J.
# Symbols: v surface speed, e > 0 elementary charge (electron has -e),
# z outward normal, V scalar potential, Delta exchange energy, m unit vector.
# The first tests use hbar = v = e = 1; the example uses eV, nm and SI units.
import numpy as np
from scipy import constants as const
from scipy.integrate import quad
from scipy.special import expit

sx = np.array([[0, 1], [1, 0]], complex)
sy = np.array([[0, -1j], [1j, 0]])
sz = np.diag([1.0, -1.0]).astype(complex)
one = np.eye(2)
z_hat = np.array([0.0, 0.0, 1.0])
m_hat = np.array([0.48, 0.60, 0.64])
m_hat /= np.linalg.norm(m_hat)
m_sigma = m_hat[0] * sx + m_hat[1] * sy + m_hat[2] * sz

# ---- Test: local continuity and packet velocity from the Schroedinger equation
n_grid, box = 64, 24.0
axis = (np.arange(n_grid) - n_grid // 2) * box / n_grid
X, Y = np.meshgrid(axis, axis, indexing="ij")
q_axis = 2 * np.pi * np.fft.fftfreq(n_grid, box / n_grid)
QX, QY = np.meshgrid(q_axis, q_axis, indexing="ij")


def gradient(f):
    ft = np.fft.fft2(f)
    return np.fft.ifft2(1j * QX * ft), np.fft.ifft2(1j * QY * ft)


envelope = np.exp(-(X**2 + Y**2) / (2 * 1.5**2))
psi = np.array([envelope * (1 + 0.3j * X + 0.2 * Y) * np.exp(0.7j * X),
                envelope * (0.4 - 0.5j + 0.2 * X * Y) * np.exp(-0.4j * Y)])
cell = (box / n_grid)**2
psi /= np.sqrt(np.sum(abs(psi)**2) * cell)
potential = 0.8 * np.cos(1.3 * X) * np.sin(0.9 * Y) + 0.3 * X
grads = [gradient(component) for component in psi]
kx_psi = np.array([-1j * g[0] for g in grads])
ky_psi = np.array([-1j * g[1] for g in grads])


def act(matrix, spinor):
    return np.einsum("ab,bxy->axy", matrix, spinor)


def density_of(matrix):
    return np.sum(psi.conj() * act(matrix, psi), axis=0).real


continuity_error = 0.0
for helicity in (1, -1):
    h_psi = helicity * (act(sy, kx_psi) - act(sx, ky_psi))
    h_psi = h_psi + potential * psi + 0.35 * act(m_sigma, psi)
    rho_rate = 2 * np.sum(psi.conj() * h_psi, axis=0).imag
    flux_x, flux_y = helicity * density_of(sy), -helicity * density_of(sx)
    divergence = gradient(flux_x)[0].real + gradient(flux_y)[1].real
    error = np.max(abs(rho_rate + divergence))
    continuity_error = max(continuity_error, error)
    assert error < 1e-8 and np.max(abs(rho_rate)) > 1e-3
    assert abs(np.sum(X * rho_rate) * cell - np.sum(flux_x) * cell) < 1e-8
    assert abs(np.sum(Y * rho_rate) * cell - np.sum(flux_y) * cell) < 1e-8

# ---- Test: two interacting electrons, disorder and exchange; J = -dE/dA
rng = np.random.default_rng(4)
sites = [(i, j) for i in range(3) for j in range(3)]
waves = [(i, j) for i in (-1, 0, 1) for j in (-1, 0, 1)]
disorder = rng.normal(size=9)
exchange = 0.35


def periodic_distance2(a, b):
    return sum(min((p - q) % 3, (q - p) % 3)**2 for p, q in zip(a, b))


repulsion = np.array([[1.2 / (1 + periodic_distance2(a, b)) for b in sites]
                      for a in sites])
site_of = np.arange(18) // 2
pair_energy = repulsion[site_of[:, None], site_of[None, :]].ravel()
pairs = [(i, j) for i in range(18) for j in range(i + 1, 18)]
antisym = np.zeros((324, len(pairs)))
for column, (i, j) in enumerate(pairs):
    antisym[18 * i + j, column] = 1 / np.sqrt(2)
    antisym[18 * j + i, column] = -1 / np.sqrt(2)


def two_body(single):
    full = np.kron(single, np.eye(18)) + np.kron(np.eye(18), single)
    return antisym.T @ full @ antisym


def pair_hamiltonian(ax, ay):
    single = np.kron(np.diag(disorder), one) + exchange * np.kron(np.eye(9), m_sigma)
    for kx, ky in waves:
        wave = np.array([np.exp(2j * np.pi * (kx * a + ky * b) / 3)
                         for a, b in sites]) / 3
        spin_part = (kx + ax) * sy - (ky + ay) * sx
        single = single + np.kron(np.outer(wave, wave.conj()), spin_part)
    return two_body(single) + antisym.T @ (pair_energy[:, None] * antisym)


step = 1e-4
a0 = (0.13, -0.21)
levels, states = np.linalg.eigh(pair_hamiltonian(*a0))
slope_x = (np.linalg.eigvalsh(pair_hamiltonian(a0[0] + step, a0[1]))
           - np.linalg.eigvalsh(pair_hamiltonian(a0[0] - step, a0[1]))) / (2 * step)
slope_y = (np.linalg.eigvalsh(pair_hamiltonian(a0[0], a0[1] + step))
           - np.linalg.eigvalsh(pair_hamiltonian(a0[0], a0[1] - step))) / (2 * step)
total_sigma = [two_body(np.kron(np.eye(9), s)) for s in (sx, sy, sz)]
exchange_operator = exchange * sum(c * s for c, s in zip(m_hat, total_sigma))
for level in range(3):
    state = states[:, level]
    current = np.array([-slope_x[level], -slope_y[level], 0.0])
    spin = np.array([np.vdot(state, s @ state).real for s in total_sigma])
    assert np.allclose(spin[:2], -np.cross(z_hat, current)[:2], atol=1e-5)
    electron_torque = np.array([
        np.vdot(state, -0.5j * (s @ exchange_operator - exchange_operator @ s)
                @ state).real for s in total_sigma])
    magnet_torque = (exchange * np.cross(m_hat, np.cross(z_hat, current))
                     - exchange * spin[2] * np.cross(m_hat, z_hat))
    assert np.allclose(-electron_torque, magnet_torque, atol=1e-5)
    if level == 0:
        pair_current, pair_spin = current, spin

# ---- Example inputs (rough values for a Bi2Se3-like surface)
e, hbar, k_B, m_e = const.e, const.hbar, const.k, const.m_e
speed = 5.0e5                 # m/s
fermi_energy = 0.10           # eV above the Dirac point
mobility = 0.10               # m2/(V s)
field = 1.0e5                 # V/m
delta_exchange = 0.010        # eV
magnetization = 1.4e5         # A/m
magnet_thickness = 5e-9       # m
curvature_mass = 0.25         # electron masses
warping = 0.13                # eV nm3
true_spin_fraction = 0.6
film_thickness = 10e-9        # m
bulk_edge = 0.10              # eV above the Fermi level
bulk_mass = 0.15              # electron masses
temperature = 300.0           # K

hv = hbar * speed / e * 1e9   # eV nm
k_fermi = fermi_energy / hv   # 1/nm
carrier_density = (k_fermi * 1e9)**2 / (4 * np.pi)
sheet_current = e * carrier_density * mobility * field
spin_number = sheet_current / (e * speed)
spin_hbar = spin_number / 2
polarization = spin_number / carrier_density
scatter_time = mobility * hbar * k_fermi * 1e9 / (e * speed)
shift = e * field * scatter_time / hbar * 1e-9
exchange_field = delta_exchange * e * spin_number / (magnetization * magnet_thickness)


def surface_states(kx, ky, curvature=0.0, warp=0.0):
    kx, ky = np.asarray(kx)[..., None, None], np.asarray(ky)[..., None, None]
    h = (curvature * (kx**2 + ky**2) * one + hv * (kx * sy - ky * sx)
         + warp * (kx**3 - 3 * kx * ky**2) * sz)
    energy, vectors = np.linalg.eigh(h)
    sigma_y = np.einsum("...an,ab,...bn->...n", vectors.conj(), sy, vectors).real
    return energy, sigma_y


# ---- Test: displaced Fermi disc, group velocity against eigenvector spin
theta = 2 * np.pi * (np.arange(240) + 0.5) / 240
nodes, weights = np.polynomial.legendre.leggauss(8)
edge = -shift * np.cos(theta) + np.sqrt(k_fermi**2 - (shift * np.sin(theta))**2)
radius = edge[:, None] * (nodes + 1) / 2
area = radius * edge[:, None] * weights / 2 * (2 * np.pi / 240) / (2 * np.pi)**2
px, py = radius * np.cos(theta)[:, None], radius * np.sin(theta)[:, None]
dk = 1e-5
group = (surface_states(px + dk, py)[0][..., 1]
         - surface_states(px - dk, py)[0][..., 1]) / (2 * dk)
group_speed = group * e * 1e-9 / hbar
disc_current = -e * np.sum(area * group_speed) * 1e18
disc_spin = np.sum(area * surface_states(px, py)[1][..., 1]) * 1e18
assert abs(np.sum(area) * 1e18 / carrier_density - 1) < 1e-8
assert abs(disc_current / sheet_current - 1) < 1e-3   # second order in the shift
assert abs(disc_spin / (-disc_current / (e * speed)) - 1) < 1e-4
assert abs(disc_spin / -spin_number - 1) < 1e-3

# ---- Test: filled sea of a cut-off cone, and of a true lattice band
radial_nodes, radial_weights = np.polynomial.legendre.leggauss(160)
cone_shift = 0.02


def filled_cone_spin(cutoff):
    r = cutoff * (radial_nodes + 1) / 2
    w = cutoff * radial_weights / 2 * r * (2 * np.pi / 240) / (2 * np.pi)**2
    kx, ky = np.outer(np.cos(theta), r), np.outer(np.sin(theta), r)
    return np.sum(w * surface_states(kx + cone_shift, ky)[1][..., 0])


cone_spins = [filled_cone_spin(c) for c in (1.0, 2.0)]
for cutoff, value in zip((1.0, 2.0), cone_spins):
    assert abs(value / (-cone_shift * cutoff / (4 * np.pi)) - 1) < 0.02

angles = 2 * np.pi * np.arange(80) / 80
LX, LY = np.meshgrid(angles, angles, indexing="ij")
bx, by = LX[..., None, None], LY[..., None, None]
lattice_h = (np.sin(bx) * sy - np.sin(by) * sx + 0.3 * sy
             + (2.5 - np.cos(bx) - np.cos(by)) * sz)
lower = np.linalg.eigh(lattice_h)[1][..., 0]
lattice_velocity = np.cos(bx) * sy + np.sin(bx) * sz
lattice_flow = np.einsum("xya,xyab,xyb->xy", lower.conj(), lattice_velocity,
                         lower).real.mean()
lattice_spin = np.einsum("xya,ab,xyb->xy", lower.conj(), sy, lower).real.mean()
assert abs(lattice_flow) < 1e-8 and abs(lattice_spin) > 0.01


# ---- Size of curvature and warping: constant-time transport on the Fermi contour
def current_spin_ratio(curvature, warp):
    c, s = np.cos(theta), np.sin(theta)
    low, high = np.full(240, 1e-4), np.full(240, 0.6)
    for _ in range(50):
        mid = (low + high) / 2
        above = surface_states(mid * c, mid * s, curvature, warp)[0][:, 1] > fermi_energy
        high, low = np.where(above, mid, high), np.where(above, low, mid)
    k = (low + high) / 2

    def upper(kx, ky):
        return surface_states(kx, ky, curvature, warp)[0][:, 1]

    vx = (upper(k * c + dk, k * s) - upper(k * c - dk, k * s)) / (2 * dk)
    vr = (upper((k + dk) * c, (k + dk) * s)
          - upper((k - dk) * c, (k - dk) * s)) / (2 * dk)
    spin_y = surface_states(k * c, k * s, curvature, warp)[1][:, 1]
    return np.sum(k / vr * vx**2) / (hv * np.sum(k / vr * vx * spin_y))


curvature = hbar**2 / (2 * curvature_mass * m_e) / e * 1e18
k_curved = (-hv + np.sqrt(hv**2 + 4 * curvature * fermi_energy)) / (2 * curvature)
ratio_ideal = current_spin_ratio(0.0, 0.0)
ratio_curved = current_spin_ratio(curvature, 0.0)
ratio_warped = current_spin_ratio(0.0, warping)
ratio_both = current_spin_ratio(curvature, warping)
curved_speed = hbar * k_curved * 1e9 / (curvature_mass * m_e)
assert abs(ratio_ideal - 1) < 1e-6
assert abs(ratio_curved - (1 + curved_speed / speed)) < 1e-6

# ---- Size of the other neglected effects
kT = k_B * temperature / e


def thermal_density(level):
    value = quad(lambda E: E * expit((level - E) / kT), 0, 1.5, limit=200)[0]
    return value / (2 * np.pi * hv**2) * 1e18


thermal_electrons = thermal_density(fermi_energy)
thermal_holes = thermal_density(-fermi_energy)
bulk_states = 2 * (bulk_mass * m_e * k_B * temperature / (2 * np.pi * hbar**2))**1.5
bulk_sheet = bulk_states * np.exp(-bulk_edge / kT) * film_thickness
mean_free_path = speed * scatter_time
interband = field * 1e-9 * hv / (2 * fermi_energy)**2


def show(label, value, unit="", digits=4):
    print(f"{label}: {value:.{digits}g} {unit}".rstrip())


print("CHECKS (hbar = v = e = 1)")
show("largest continuity error", continuity_error, "", 2)
print("two-electron ground state Jx, Jy:", np.round(pair_current[:2], 5))
print("two-electron ground state <sigma>:", np.round(pair_spin, 5))
show("cone sea sigma_y, shift 0.02/nm, cutoff 1/nm", cone_spins[0], "1/nm2")
show("cone sea sigma_y, shift 0.02/nm, cutoff 2/nm", cone_spins[1], "1/nm2")
print(f"lattice band mean velocity below 1e-8: {abs(lattice_flow) < 1e-8}")
show("lattice band mean sigma_y per cell", lattice_spin)
print("INPUTS (rough)")
show("surface speed", speed, "m/s")
show("Fermi level above Dirac point", fermi_energy, "eV")
show("mobility", mobility * 1e4, "cm2/Vs")
show("electric field", field / 1e5, "kV/cm")
show("exchange energy", delta_exchange * 1e3, "meV")
show("magnetization", magnetization / 1e3, "kA/m")
show("magnet thickness", magnet_thickness * 1e9, "nm")
show("curvature mass", curvature_mass, "electron masses")
show("warping coefficient", warping, "eV nm3")
show("true-spin fraction", true_spin_fraction)
show("film thickness", film_thickness * 1e9, "nm")
show("bulk band edge above Fermi level", bulk_edge, "eV")
show("bulk mass", bulk_mass, "electron masses")
show("temperature", temperature, "K")
print("RESULTS, IDEAL CONE")
show("hbar v", hv, "eV nm")
show("Fermi wave number", k_fermi, "1/nm")
show("carrier density", carrier_density * 1e-4, "1/cm2")
show("scattering time", scatter_time * 1e15, "fs")
show("Fermi disc shift", shift, "1/nm")
show("sheet current", sheet_current, "A/m")
show("spin density magnitude", spin_hbar * 1e-4, "hbar/cm2")
show("spin density magnitude, SI", spin_hbar * hbar, "J s/m2")
show("spin polarization", polarization * 100, "%")
show("disc integral: current", disc_current, "A/m", 6)
show("disc integral: sigma_y / 2", disc_spin / 2 * 1e-4, "1/cm2", 6)
show("exchange field on magnet", exchange_field * 1e3, "mT")
print("NEGLECTED EFFECTS")
show("J/S relative to cone, curvature", ratio_curved)
show("J/S relative to cone, warping", ratio_warped, "", 6)
show("J/S relative to cone, both", ratio_both)
show("sigma-spin at same J, both", spin_hbar / ratio_both * 1e-4, "hbar/cm2")
show("true spin at same J, both",
     true_spin_fraction * spin_hbar / ratio_both * 1e-4, "hbar/cm2")
show("300 K electrons / zero-T density", thermal_electrons / carrier_density)
show("300 K holes / zero-T density", thermal_holes / carrier_density)
show("bulk carriers / surface carriers", bulk_sheet / carrier_density)
show("(exchange energy / Fermi energy)^2", (delta_exchange / fermi_energy)**2)
show("interband mixing e E hbar v / (2 E_F)^2", interband)
show("mean free path", mean_free_path * 1e9, "nm")
show("k_F times mean free path", k_fermi * mean_free_path * 1e9)
print("all tests passed")
```

Running it gives:

```
CHECKS (hbar = v = e = 1)
largest continuity error: 2.6e-15
two-electron ground state Jx, Jy: [ 1.06307 -1.33259]
two-electron ground state <sigma>: [-1.33259 -1.06307 -0.49726]
cone sea sigma_y, shift 0.02/nm, cutoff 1/nm: -0.001591 1/nm2
cone sea sigma_y, shift 0.02/nm, cutoff 2/nm: -0.003183 1/nm2
lattice band mean velocity below 1e-8: True
lattice band mean sigma_y per cell: -0.1151
INPUTS (rough)
surface speed: 5e+05 m/s
Fermi level above Dirac point: 0.1 eV
mobility: 1000 cm2/Vs
electric field: 1 kV/cm
exchange energy: 10 meV
magnetization: 140 kA/m
magnet thickness: 5 nm
curvature mass: 0.25 electron masses
warping coefficient: 0.13 eV nm3
true-spin fraction: 0.6
film thickness: 10 nm
bulk band edge above Fermi level: 0.1 eV
bulk mass: 0.15 electron masses
temperature: 300 K
RESULTS, IDEAL CONE
hbar v: 0.3291 eV nm
Fermi wave number: 0.3039 1/nm
carrier density: 7.347e+11 1/cm2
scattering time: 40 fs
Fermi disc shift: 0.006077 1/nm
sheet current: 11.77 A/m
spin density magnitude: 7.347e+09 hbar/cm2
spin density magnitude, SI: 7.748e-21 J s/m2
spin polarization: 2 %
disc integral: current: 11.7708 A/m
disc integral: sigma_y / 2: -7.34678e+09 1/cm2
exchange field on magnet: 0.3363 mT
NEGLECTED EFFECTS
J/S relative to cone, curvature: 1.25
J/S relative to cone, warping: 1.00199
J/S relative to cone, both: 1.251
sigma-spin at same J, both: 5.871e+09 hbar/cm2
true spin at same J, both: 3.523e+09 hbar/cm2
300 K electrons / zero-T density: 1.217
300 K holes / zero-T density: 0.002779
bulk carriers / surface carriers: 0.04146
(exchange energy / Fermi energy)^2: 0.01
interband mixing e E hbar v / (2 E_F)^2: 0.0008228
mean free path: 20 nm
k_F times mean free path: 6.077
all tests passed
```
